**Host-like and deep states in a growing supercell**

The program studies a site well of strength $W$ in a periodic cubic cell of $N=n^3$ sites, with hopping $t$, host Green function $g$ and cubic Madelung constant $\xi$. Below the threshold $W_c=1/g(0)$, the depth under the band edge follows $x\simeq N^{-1}/[1/W-g(0)+\xi/(4\pi nt)]$ and the participation number $P$ approaches $N$. The program asserts that direct diagonalization agrees with the secular equation in every listed cell, and with this law within 2% from 512 sites upward. For $W=5.0$ eV the depth falls from 175 meV at 64 sites to 2 meV at 8000, while $P/N$ rises from 0.79 to 0.98. For $W=8.5$ eV the level converges to 0.574 eV with $P$ near 3, and the program asserts agreement with the infinite-crystal root. For a Coulomb donor it asserts that the state fills more than 90% of cells up to 512 sites, and that the largest cell reproduces the hydrogenic binding within 5% and participation volume within 12%. The remaining output sizes the effects of edge alignment, anisotropic mass, core potential, temperature, field and doping density.

## Program and output

```python
"""
Result under test: a supercell state below the conduction edge can be a host
band state. For a site well -W in a cubic cell of N=n^3 sites, its depth is
  x ~ (1/N) / (1/W - g(0) + xi/(4 pi n t))       when W < 1/g(0),
and its participation number grows as N. For W > 1/g(0) a true level exists.
A Coulomb donor fills small cells but tends to a hydrogenic orbital in big ones.
Symbols: t hopping energy, d site spacing, g host Green function at the site
(sign chosen positive below the edge), xi cubic Madelung constant.
Energies are in eV and lengths in nm unless a printed label says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy import fft, integrate, optimize, sparse, special
from scipy.sparse.linalg import LinearOperator, eigsh, lobpcg

mass, permittivity, spacing = 0.3, 11.7, 0.27
well_host, well_deep = 5.0, 8.5
kinetic_unit = const.hbar**2 / (2 * const.m_e * const.e) * 1e18
coulomb_unit = const.e / (4 * np.pi * const.epsilon_0) * 1e9
hopping = kinetic_unit / (mass * spacing**2)
coulomb = coulomb_unit / permittivity
bohr = 2 * kinetic_unit / (mass * coulomb)
rydberg = coulomb / (2 * bohr)


def site_defect(n, well, boundary_sign=1):
    """Direct sparse diagonalization; sign -1 selects the zone corner."""
    chain = sparse.diags([np.ones(n - 1), np.ones(n - 1)], [-1, 1]).tolil()
    chain[0, n - 1] = chain[n - 1, 0] = boundary_sign
    chain = chain.tocsr()
    one = sparse.identity(n, format="csr")
    hops = (sparse.kron(sparse.kron(chain, one), one)
            + sparse.kron(sparse.kron(one, chain), one)
            + sparse.kron(sparse.kron(one, one), chain))
    diagonal = np.full(n**3, 6 * hopping)
    diagonal[0] -= well
    matrix = (sparse.diags(diagonal) - hopping * hops).tocsr()
    start = np.random.default_rng(3).random(n**3) + 0.1
    energy, vector = eigsh(matrix, k=1, which="SA", v0=start, ncv=40)
    density = vector[:, 0]**2
    return energy[0], 1 / np.sum(density**2), density[0]


def secular_depth(n, well):
    c = 2 * hopping * (1 - np.cos(2 * np.pi * np.arange(n) / n))
    band = c[:, None, None] + c[None, :, None] + c[None, None, :]
    return optimize.brentq(
        lambda x: well * np.mean(1 / (x + band)) - 1,
        0.5 * well / n**3, well * 1.01, xtol=1e-13)


def green(x):
    def integrand(s):
        return np.exp(-x * s / hopping) * special.i0e(2 * s)**3
    near = integrate.quad(integrand, 0, 50, limit=300)[0]
    far = integrate.quad(integrand, 50, np.inf, limit=300)[0]
    return (near + far) / hopping


def madelung():
    r = np.arange(-5, 6)
    square = sum(q**2 for q in np.meshgrid(r, r, r)).ravel()
    square = square[square > 0].astype(float)
    real = np.sum(special.erfc(np.sqrt(np.pi * square)) / np.sqrt(square))
    reciprocal = np.sum(np.exp(-np.pi * square) / (np.pi * square))
    return 3 - real - reciprocal


def donor(n, step):
    """Lowest state in an ion potential with zero cell average."""
    shape, length = (n, n, n), n * step
    local_hop = kinetic_unit / (mass * step**2)
    full = 2 * np.pi * np.fft.fftfreq(n, step)
    half = 2 * np.pi * np.fft.rfftfreq(n, step)
    kx, ky, kz = full[:, None, None], full[None, :, None], half[None, None, :]
    band = 2 * local_hop * (3 - np.cos(kx * step)
                            - np.cos(ky * step) - np.cos(kz * step))
    k_square = kx**2 + ky**2 + kz**2
    k_square[0, 0, 0] = 1.0
    v_k = -4 * np.pi * coulomb / (length**3 * k_square)
    v_k[0, 0, 0] = 0.0
    potential = fft.irfftn(v_k.astype(complex), s=shape) * n**3

    def hamiltonian(v):
        f = v.reshape(shape)
        return (fft.irfftn(band * fft.rfftn(f), s=shape)
                + potential * f).ravel()

    def precondition(v):
        f = fft.rfftn(v.reshape(shape))
        return fft.irfftn(f / (band + rydberg), s=shape).ravel()

    size = n**3
    operator = LinearOperator((size, size), matvec=hamiltonian, dtype=float)
    inverse = LinearOperator((size, size), matvec=precondition, dtype=float)
    axis = np.minimum(np.arange(n), n - np.arange(n)) * step
    radius = np.sqrt(axis[:, None, None]**2 + axis[None, :, None]**2
                     + axis[None, None, :]**2)
    start = np.exp(-radius / bohr).reshape(-1, 1)
    start /= np.linalg.norm(start)
    _, vector = lobpcg(operator, start, M=inverse, tol=1e-6,
                       maxiter=100, largest=False)
    psi = vector[:, 0] / np.linalg.norm(vector[:, 0])
    h_psi = hamiltonian(psi)
    energy = psi @ h_psi
    assert np.linalg.norm(h_psi - energy * psi) < 1e-5
    volume = step**3 / np.sum(psi**4)
    return energy, volume, potential[n // 2, n // 2, n // 2]


def ellipsoidal_donor(m_transverse, m_long):
    """Variational donor orbital with different transverse and long radii."""
    def energy(logs):
        a, b = np.exp(logs)
        kinetic = kinetic_unit / 3 * (2 / (m_transverse * a**2)
                                      + 1 / (m_long * b**2))
        inverse_r = integrate.quad(
            lambda u: 1 / np.sqrt(a*a*(1-u*u) + b*b*u*u), 0, 1)[0]
        return kinetic - coulomb * inverse_r
    best = optimize.minimize(energy, np.log([bohr, bohr]),
                             method="Nelder-Mead",
                             options={"xatol": 1e-7, "fatol": 1e-10})
    a, b = np.exp(best.x)
    return -best.fun, a, b


xi = madelung()
g_zero = green(0.0)
gamma_product = np.prod(special.gamma(np.array([1, 5, 7, 11]) / 24))
watson = np.sqrt(6) * gamma_product / (192 * np.pi**3 * hopping)
assert abs(g_zero / watson - 1) < 1e-6
threshold = 1 / g_zero
assert well_host < threshold < well_deep
weak_well = 0.05
assert site_defect(8, weak_well)[0] <= -weak_well / 8**3 < 0

print(f"mass {mass} m_e; relative permittivity {permittivity}")
print(f"site spacing {spacing:.3f} nm; hopping {hopping:.4f} eV")
print(f"g(0) {g_zero:.5f} 1/eV; binding threshold {threshold:.4f} eV")
print(f"cubic Madelung constant {xi:.5f} (no unit)")
print(f"site wells: host-like {well_host} eV, deep {well_deep} eV")

print("Host-like: sites, L nm, depth meV, law meV, P, P/N, N*site weight")
host_results = {}
for n in (4, 6, 8, 12, 16, 20):
    energy, extent, weight = site_defect(n, well_host)
    count = n**3
    law = 1 / count / (1/well_host - g_zero + xi/(4*np.pi*n*hopping))
    assert abs(-energy / secular_depth(n, well_host) - 1) < 1e-6
    assert energy <= -well_host / count
    if n >= 8:
        assert abs(-energy / law - 1) < 0.02
    host_results[n] = energy, extent, weight
    print(f"{count:5d} {n*spacing:5.2f} {-1e3*energy:9.3f} {1e3*law:9.3f}"
          f" {extent:9.2f} {extent/count:6.3f} {count*weight:7.3f}")
energy, extent, weight = host_results[20]
weight_law = (20**3 * (-energy) / well_host)**2
assert abs(20**3 * weight / weight_law - 1) < 0.02
assert extent / 20**3 > 0.9
print(f"N*site weight from (N x/W)^2 at 8000 sites: {weight_law:.3f}")

deep_limit = optimize.brentq(lambda x: well_deep * green(x) - 1,
                            1e-3, well_deep)
print("Deep: sites, L nm, depth eV, P, site weight")
deep_results = {}
for n in (4, 6, 8, 12, 20):
    energy, extent, weight = site_defect(n, well_deep)
    assert abs(-energy / secular_depth(n, well_deep) - 1) < 1e-6
    deep_results[n] = energy, extent, weight
    print(f"{n**3:5d} {n*spacing:5.2f} {-energy:9.6f}"
          f" {extent:7.4f} {weight:7.4f}")
assert abs(-deep_results[20][0] / deep_limit - 1) < 1e-4
assert abs(deep_results[12][1] / deep_results[20][1] - 1) < 0.03
print(f"deep level in infinite crystal: {deep_limit:.6f} eV below edge")

host_width = 6 * hopping * (1 - np.cos(np.pi / 8))
like_width = site_defect(8, well_host, -1)[0] - host_results[8][0]
deep_width = site_defect(8, well_deep, -1)[0] - deep_results[8][0]
assert like_width > 5 * abs(deep_width)
print("Gamma-to-corner energy change in the 512-site cell:")
print(f"  host {host_width:.4f}, host-like {like_width:.4f},"
      f" deep {deep_width:.4f} eV")

hydrogen_volume = 8 * np.pi * bohr**3
print(f"donor radius {bohr:.4f} nm; hydrogenic binding {1e3*rydberg:.3f} meV")
print(f"hydrogenic participation volume {hydrogen_volume:.2f} nm^3")
print(f"  equal-volume cube edge {hydrogen_volume**(1/3):.3f} nm;"
      f" sites {hydrogen_volume/spacing**3:.0f}")
print("Donor: sites, L nm, depth from mean / far edge meV, vol nm^3, vol/cell")
donor_results = {}
for n in (4, 6, 8, 16, 32, 64, 80):
    energy, volume, far_edge = donor(n, spacing)
    donor_results[n] = energy, volume, far_edge
    share = volume / (n * spacing)**3
    if n <= 8:
        assert share > 0.9
    print(f"{n**3:6d} {n*spacing:5.2f} {-1e3*energy:8.3f}"
          f" {1e3*(far_edge-energy):8.3f} {volume:9.3f} {share:7.4f}")


def corrected_binding(energy, length):
    return -energy + xi * coulomb / length


large_length = 80 * spacing
binding = corrected_binding(donor_results[80][0], large_length)
binding_64 = corrected_binding(donor_results[64][0], 64 * spacing)
coarse = donor(40, 2 * spacing)
binding_coarse = corrected_binding(coarse[0], large_length)
assert abs(binding / rydberg - 1) < 0.05
assert abs(donor_results[80][1] / hydrogen_volume - 1) < 0.12
assert abs(binding_coarse / binding - 1) < 0.06
print(f"largest-cell binding after background shift: {1e3*binding:.3f} meV")
print(f"  cell change 17.28 to 21.60 nm: {1e3*(binding-binding_64):+.3f} meV")
print(f"  spacing 0.54 to 0.27 nm: {1e3*(binding-binding_coarse):+.3f} meV,"
      f" volume {donor_results[80][1]-coarse[1]:+.2f} nm^3")
false_depth = corrected_binding(donor_results[4][0], 4 * spacing)
print(f"false depth if shift is used at 64 sites: {1e3*false_depth:.1f} meV")

isotropic_check = ellipsoidal_donor(mass, mass)[0]
assert abs(isotropic_check / rydberg - 1) < 1e-6
transverse, longitudinal = 0.19, 0.92
anisotropic, radius_t, radius_l = ellipsoidal_donor(transverse, longitudinal)
core_shift = 6 * spacing**3 / (np.pi * bohr**3)
thermal = const.k * 300 / const.e
field = rydberg / bohr * 10
mott_density = (0.25 / bohr)**3 * 1e21
print(f"rough masses {transverse}, {longitudinal} m_e:"
      f" variational binding {1e3*anisotropic:.3f} meV")
print(f"  transverse, long radii {radius_t:.3f}, {radius_l:.3f} nm")
print(f"six-valley core shift, first order: {1e3*core_shift:.3f} meV"
      " per eV of core well")
print(f"thermal energy at 300 K: {1e3*thermal:.3f} meV")
print(f"field unit, binding/(e*donor radius): {field:.4f} MV/cm")
print(f"rough Mott density: {mott_density:.3e} cm^-3")
for n in (4, 8, 80):
    density = 1e21 / (n * spacing)**3
    print(f"donor density for {n**3} sites: {density:.3e} cm^-3")
print("every check passed")
```

Output:

```
mass 0.3 m_e; relative permittivity 11.7
site spacing 0.270 nm; hopping 1.7421 eV
g(0) 0.14507 1/eV; binding threshold 6.8931 eV
cubic Madelung constant 2.83730 (no unit)
site wells: host-like 5.0 eV, deep 8.5 eV
Host-like: sites, L nm, depth meV, law meV, P, P/N, N*site weight
   64  1.08   174.617   178.921     50.68  0.792   4.846
  216  1.62    59.515    60.495    184.53  0.854   6.495
  512  2.16    27.160    27.459    459.90  0.898   7.647
 1728  3.24     8.754     8.805   1635.42  0.946   9.099
 4096  4.32     3.860     3.874   3966.93  0.968   9.963
 8000  5.40     2.031     2.036   7838.10  0.980  10.532
N*site weight from (N x/W)^2 at 8000 sites: 10.557
Deep: sites, L nm, depth eV, P, site weight
   64  1.08  0.901310  5.0039  0.4367
  216  1.62  0.649334  3.9872  0.4940
  512  2.16  0.591668  3.3036  0.5437
 1728  3.24  0.574686  2.9882  0.5719
 8000  5.40  0.573534  2.9541  0.5752
deep level in infinite crystal: 0.573527 eV below edge
Gamma-to-corner energy change in the 512-site cell:
  host 0.7957, host-like 0.6068, deep 0.0317 eV
donor radius 2.0638 nm; hydrogenic binding 29.817 meV
hydrogenic participation volume 220.92 nm^3
  equal-volume cube edge 6.045 nm; sites 11224
Donor: sites, L nm, depth from mean / far edge meV, vol nm^3, vol/cell
    64  1.08    3.307   94.898     1.255  0.9964
   216  1.62    3.143   64.059     4.222  0.9932
   512  2.16    3.117   48.812     9.958  0.9881
  4096  4.32    3.410   26.257    75.903  0.9415
 32768  8.64    4.731   16.155   398.892  0.6185
262144 17.28   10.867   16.579   266.067  0.0516
512000 21.60   14.174   18.743   229.901  0.0228
largest-cell binding after background shift: 30.340 meV
  cell change 17.28 to 21.60 nm: -0.735 meV
  spacing 0.54 to 0.27 nm: -0.334 meV, volume +14.68 nm^3
false depth if shift is used at 64 sites: 326.6 meV
rough masses 0.19, 0.92 m_e: variational binding 29.607 meV
  transverse, long radii 2.436, 1.397 nm
six-valley core shift, first order: 4.277 meV per eV of core well
thermal energy at 300 K: 25.852 meV
field unit, binding/(e*donor radius): 0.1445 MV/cm
rough Mott density: 1.778e+18 cm^-3
donor density for 64 sites: 7.938e+20 cm^-3
donor density for 512 sites: 9.923e+19 cm^-3
donor density for 512000 sites: 9.923e+16 cm^-3
every check passed
```
